# Optimal Jones vector for one source point in vector imaging: verification in Python

```python
"""
Result under test: for one coherent source point, the Jones vector J that
maximizes R = (J^H A J)/(J^H B J) is the top eigenvector of A J = R B J,
where A and B are the 2x2 intensity matrices of a bright and a dark image
point and B is positive definite.

Symbols: q = n*sin(theta)*(cos(phi), sin(phi)) is the transverse direction of
a diffraction order; F is the 3x2 matrix from J to the electric field;
intensity is |E|^2 for |J| = 1. Time factor exp(-i omega t), z into the
resist, lengths in nm at wafer scale. Optical constants are rough values.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize
from scipy.spatial.transform import Rotation

WAVELENGTH = 193.4
K0 = 2 * np.pi / WAVELENGTH
NA = 1.35
N_LIQUID = 1.44
N_RESIST = 1.70
REDUCTION = 4.0
PITCH = np.array([104.0, 112.0])
POST = 68.0
POST_AMPLITUDE = np.sqrt(0.06)      # transmitted with reversed sign
SIGMA = np.array([0.64, 0.56])      # source point in units of NA
SOURCE = NA * SIGMA
DEPTH = 30.0
RESIST_THICKNESS = 80.0
DARK = np.array([0.0, 0.0])
BRIGHT = PITCH / 2


def mask_coefficient(m, n):
    fill = POST / PITCH
    post = np.prod(fill * np.sinc(np.array([m, n]) * fill))
    return float(m == 0 and n == 0) - (1 + POST_AMPLITUDE) * post


def passed_orders(source):
    found = []
    for m in range(-3, 4):
        for n in range(-3, 4):
            q = source + WAVELENGTH * np.array([m, n]) / PITCH
            if np.hypot(*q) <= NA:
                found.append((m, n, q))
    return found


def transverse_map(q, index):
    """3x2 lens map: s kept, p turned to be transverse to the ray."""
    rho = np.hypot(*q)
    ux, uy = q / rho
    cosine = np.sqrt(1 - (rho / index) ** 2)
    s = np.array([-uy, ux, 0])
    p = np.array([ux * cosine, uy * cosine, -rho / index])
    return np.outer(s, [-uy, ux]) + np.outer(p, [ux, uy])


def resist_map(q, n_resist=N_RESIST, defocus=0.0, reflection=0.0):
    """3x2 map from the pupil Jones vector to the field in the resist."""
    rho = np.hypot(*q)
    ux, uy = q / rho
    g1 = np.sqrt(N_LIQUID**2 - rho**2)
    g2 = np.sqrt(n_resist**2 - rho**2 + 0j)
    ts = 2 * g1 / (g1 + g2)
    tp = 2 * N_LIQUID * n_resist * g1 / (n_resist**2 * g1 + N_LIQUID**2 * g2)
    radiometric = np.sqrt(np.sqrt(1 - (rho / REDUCTION)**2) / (g1 / N_LIQUID))
    down = np.exp(1j * K0 * g2 * DEPTH)
    up = reflection * np.exp(1j * K0 * g2 * (2 * RESIST_THICKNESS - DEPTH))
    s = np.array([-uy, ux, 0]) * (down + up)
    p_down = np.array([ux * g2, uy * g2, -rho]) / n_resist
    p_up = np.array([ux * g2, uy * g2, rho]) / n_resist
    p = p_down * down + p_up * up
    total = ts * np.outer(s, [-uy, ux]) + tp * np.outer(p, [ux, uy])
    return radiometric * np.exp(1j * K0 * g1 * defocus) * total


def order_fields(source, mask_tilt=False, phase_error=0.0, **optics):
    waves, maps = [], []
    for m, n, q in passed_orders(source):
        field = mask_coefficient(m, n) * resist_map(q, **optics)
        if mask_tilt:
            field = field @ (transverse_map(q / REDUCTION, 1.0).T
                             @ transverse_map(source / REDUCTION, 1.0))
        if m == 0 and n == 0:
            field = field * np.exp(1j * phase_error)
        waves.append(K0 * q)
        maps.append(field)
    return np.array(waves), np.array(maps)


def field_matrix(point):
    waves, maps = order_fields(SOURCE)
    return np.einsum('i,icb->cb', np.exp(1j * waves @ point), maps)


def image_matrix(point, pole_radius=0.0, blur=0.0, flare=0.0,
                 polarization=1.0, **optics):
    """Hermitian 2x2 intensity matrix, with optional process effects."""
    sources = [SOURCE]
    if pole_radius > 0:
        sources = [SOURCE + NA * pole_radius * np.sqrt((ring + 0.5) / 3)
                   * np.array([np.cos(a), np.sin(a)])
                   for ring in range(3)
                   for a in 2 * np.pi * (np.arange(8) + 0.5) / 8]
    total = np.zeros((2, 2), complex)
    for source in sources:
        waves, maps = order_fields(source, **optics)
        gap = waves[None, :, :] - waves[:, None, :]
        weight = np.exp(1j * gap @ point - blur**2 * np.sum(gap**2, 2) / 2)
        total += np.einsum('ij,ica,jcb->ab', weight, maps.conj(), maps)
        total += flare * np.einsum('ica,icb->ab', maps.conj(), maps)
    total /= len(sources)
    return (polarization * total
            + (1 - polarization) / 2 * np.trace(total) * np.eye(2))


def best_jones(A, B):
    """Closed-form solution; returns both roots, J, trace and determinant."""
    det_b = (B[0, 0] * B[1, 1]).real - abs(B[0, 1])**2
    assert det_b > 0 and B[0, 0].real > 0, "dark matrix not positive definite"
    det_a = (A[0, 0] * A[1, 1]).real - abs(A[0, 1])**2
    trace = ((A[0, 0] * B[1, 1] + A[1, 1] * B[0, 0]).real
             - 2 * (A[0, 1] * np.conj(B[0, 1])).real) / det_b
    det = det_a / det_b
    high = (trace + np.sqrt(max(trace**2 - 4 * det, 0.0))) / 2
    K = A - high * B
    choices = [np.array([-K[0, 1], K[0, 0]]), np.array([K[1, 1], -K[1, 0]])]
    J = max(choices, key=np.linalg.norm)
    if np.linalg.norm(J) == 0:
        J = np.array([1.0 + 0j, 0.0])
    J = J / np.linalg.norm(J)
    if abs(J[0]) > 1e-12:
        J = J * np.exp(-1j * np.angle(J[0]))
    return high, det / high, J, trace, det


def ratio(J, A, B):
    return (J.conj() @ A @ J).real / (J.conj() @ B @ J).real


def cross_matrix(k):
    return np.array([[0, -k[2], k[1]], [k[2], 0, -k[0]], [-k[1], k[0], 0]])


def matched_field(J, point):
    """Field from 3D rotations, Poynting flux and Maxwell matching."""
    def turned(k):
        axis = np.cross([0, 0, 1], k)
        angle = np.arctan2(np.linalg.norm(axis), k[2])
        turn = Rotation.from_rotvec(angle * axis / np.linalg.norm(axis))
        return turn.as_matrix() @ np.array([J[0], J[1], 0])

    def flux(k, E):
        return np.cross(E, np.conj(np.cross(k, E)))[2].real

    total = np.zeros(3, complex)
    for m, n, q in passed_orders(SOURCE):
        g1 = np.sqrt(N_LIQUID**2 - q @ q)
        g2 = np.sqrt(N_RESIST**2 - q @ q)
        k_mask = np.array([*(q / REDUCTION), np.sqrt(1 - q @ q / REDUCTION**2)])
        k_in = np.array([*q, g1])
        k_back = np.array([*q, -g1])
        k_out = np.array([*q, g2])
        E = turned(k_in)
        E = E * np.sqrt(N_LIQUID * flux(k_mask, turned(k_mask)) / flux(k_in, E))
        system = np.zeros((6, 6))
        system[0, :3] = k_back
        system[1, 3:] = k_out
        system[2:4, :3] = -np.eye(3)[:2]
        system[2:4, 3:] = np.eye(3)[:2]
        system[4:6, :3] = -cross_matrix(k_back)[:2]
        system[4:6, 3:] = cross_matrix(k_out)[:2]
        right = np.concatenate([[0, 0], E[:2], np.cross(k_in, E)[:2]])
        inside = np.linalg.solve(system, right)[3:]
        total += (mask_coefficient(m, n) * inside
                  * np.exp(1j * K0 * (q @ point + g2 * DEPTH)))
    return total


def matched_ratio(J):
    return (np.linalg.norm(matched_field(J, BRIGHT))**2
            / np.linalg.norm(matched_field(J, DARK))**2)


rng = np.random.default_rng(7)

# Mask coefficients against a sum over the sampled transmission.
step = 0.25
xs = np.arange(-PITCH[0] / 2 + step / 2, PITCH[0] / 2, step)
ys = np.arange(-PITCH[1] / 2 + step / 2, PITCH[1] / 2, step)
inside_post = np.outer(abs(xs) < POST / 2, abs(ys) < POST / 2)
transmission = np.where(inside_post, -POST_AMPLITUDE, 1.0)
for m, n, _ in passed_orders(SOURCE):
    wave = np.outer(np.exp(-2j * np.pi * m * xs / PITCH[0]),
                    np.exp(-2j * np.pi * n * ys / PITCH[1]))
    # midpoint sampling error is of order (pi*step/pitch)^2
    assert abs(np.mean(transmission * wave) - mask_coefficient(m, n)) < 1e-4

# Field matrices against the Maxwell boundary solution.
for point in (BRIGHT, DARK, np.array([13.0, -21.0])):
    J = rng.normal(size=2) + 1j * rng.normal(size=2)
    assert np.allclose(field_matrix(point) @ J, matched_field(J, point),
                       rtol=1e-9, atol=1e-11)

A = image_matrix(BRIGHT)
B = image_matrix(DARK)
high, low, J_best, trace, det = best_jones(A, B)
J_worst = best_jones(B, A)[2]

# Definiteness from the two columns of the dark field matrix.
u, v = field_matrix(DARK).T
assert np.isclose(np.linalg.det(B).real, np.linalg.norm(np.cross(u, v))**2,
                  rtol=1e-9)

# Closed form against a library eigensolver and a search on the fields.
roots, vectors = eigh(A, B)
assert np.allclose([low, high], roots, rtol=1e-9)
assert np.isclose(matched_ratio(J_best), high, rtol=1e-9)
assert np.isclose(matched_ratio(J_worst), low, rtol=1e-9)


def state(angles):
    return np.array([np.cos(angles[0]),
                     np.sin(angles[0]) * np.exp(1j * angles[1])])


searches = [minimize(lambda a: -matched_ratio(state(a)), start,
                     method='Nelder-Mead',
                     options={'xatol': 1e-7, 'fatol': 1e-9, 'maxiter': 400})
            for start in ([0.6, 0.4], [0.8, 2.5], [2.2, 0.3])]
found = min(searches, key=lambda s: s.fun)
assert np.isclose(-found.fun, high, rtol=1e-7)
assert abs(np.vdot(state(found.x), J_best))**2 > 1 - 1e-6

# Cost of an admixture of the other eigenvector, taken from the fields.
for eta in (0.1, 0.7, 1.3):
    J = np.cos(eta) * vectors[:, 1] + 1j * np.sin(eta) * vectors[:, 0]
    expected = high * np.cos(eta)**2 + low * np.sin(eta)**2
    assert np.isclose(matched_ratio(J), expected, rtol=1e-8)

# Partially polarized light never beats the best pure state.
for _ in range(2000):
    X = rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))
    rho = X @ X.conj().T
    mixed = np.trace(A @ rho).real / np.trace(B @ rho).real
    assert low * (1 - 1e-10) <= mixed <= high * (1 + 1e-10)

# Balanced two-beam interference: singular dark matrix, unbounded ratio.
plus = resist_map(np.array([0.9, 0.0]))
minus = resist_map(np.array([-0.9, 0.0]))
null_field = plus - minus
assert abs(eigh(null_field.conj().T @ null_field, eigvals_only=True)[0]) < 1e-12
assert np.linalg.norm((plus + minus) @ np.array([0, 1])) > 0.1
for imbalance in (0.1, 0.01):
    bright_two = plus + (1 + imbalance) * minus
    dark_two = plus - (1 + imbalance) * minus
    top = best_jones(bright_two.conj().T @ bright_two,
                     dark_two.conj().T @ dark_two)[0]
    assert np.isclose(top, ((2 + imbalance) / imbalance)**2, rtol=1e-7)

# Blur damping against Gaussian quadrature of the unblurred image.
nodes, weights = np.polynomial.hermite.hermgauss(10)
BLUR = 5.0
averaged = sum(wx * wy / np.pi * image_matrix(
    DARK + np.sqrt(2) * BLUR * np.array([x, y]))
    for x, wx in zip(nodes, weights) for y, wy in zip(nodes, weights))
assert np.allclose(averaged, image_matrix(DARK, blur=BLUR), atol=1e-9)

# Mean image, used as the flare level, against an average over one cell.
cell = sum(image_matrix(PITCH * np.array([i, j]) / 8)
           for i in range(8) for j in range(8)) / 64
assert np.allclose(cell, image_matrix(DARK, flare=1.0) - B, atol=1e-10)

# Longitudinal field at the dark point for the best and worst states.
dark_best = abs(matched_field(J_best, DARK))**2
dark_worst = abs(matched_field(J_worst, DARK))**2
assert dark_worst[2] > 0.5 * dark_worst.sum()
assert dark_best[2] < 0.2 * dark_worst[2]

print(f"wavelength {WAVELENGTH} nm, NA {NA}, reduction {REDUCTION:.0f}")
print(f"index: liquid {N_LIQUID}, resist {N_RESIST:.2f}")
print(f"pitch x {PITCH[0]:.0f} nm, y {PITCH[1]:.0f} nm, post {POST:.0f} nm")
print(f"post intensity transmission {POST_AMPLITUDE**2:.2f}")
print(f"source point sigma ({SIGMA[0]}, {SIGMA[1]}), depth {DEPTH:.0f} nm")
for m, n, q in passed_orders(SOURCE):
    print(f"order ({m},{n}): q=({q[0]:.4f}, {q[1]:.4f}), "
          f"|q|={np.hypot(*q):.4f}, a={mask_coefficient(m, n):.4f}")
q_lost = SOURCE - WAVELENGTH / PITCH
print(f"order (-1,-1): |q|={np.hypot(*q_lost):.4f}, pupil edge {NA}")
for name, matrix in (("A", A), ("B", B)):
    print(f"{name}11={matrix[0, 0].real:.6f}, {name}22={matrix[1, 1].real:.6f}")
    print(f"{name}12={matrix[0, 1].real:.6f}{matrix[0, 1].imag:+.6f}i")
print(f"det B = {np.linalg.det(B).real:.6e}")
print(f"T = {trace:.4f}, D = {det:.4f}")
print(f"ratio: largest {high:.4f}, smallest {low:.4f}")
print(f"best Jx = {J_best[0].real:.5f}")
print(f"best Jy = {J_best[1].real:.5f}{J_best[1].imag:+.5f}i")
s1 = abs(J_best[0])**2 - abs(J_best[1])**2
s23 = 2 * np.conj(J_best[0]) * J_best[1]
axis_angle = np.degrees(0.5 * np.arctan2(s23.real, s1))
ellipticity = np.degrees(0.5 * np.arcsin(np.clip(s23.imag, -1, 1)))
print(f"best ellipse: major axis {axis_angle:.2f} deg from x")
print(f"best ellipse: ellipticity angle {ellipticity:.2f} deg")
radial = SOURCE / np.linalg.norm(SOURCE)
azimuthal = np.array([-radial[1], radial[0]])
azimuth_axis = np.degrees(np.arctan(azimuthal[1] / azimuthal[0]))
print(f"azimuthal direction {azimuth_axis:.2f} deg from x")
for name, J in (("x", np.array([1.0, 0])), ("y", np.array([0, 1.0])),
                ("azimuthal", azimuthal), ("radial", radial)):
    print(f"ratio, {name} polarization: {ratio(J, A, B):.4f}")
print(f"ratio, unpolarized: {(np.trace(A) / np.trace(B)).real:.4f}")
turn = np.radians(5)
R5 = np.array([[np.cos(turn), -np.sin(turn)], [np.sin(turn), np.cos(turn)]])
print(f"ratio, best J turned by +5, -5 deg: "
      f"{ratio(R5 @ J_best, A, B):.3f}, {ratio(R5.T @ J_best, A, B):.3f}")
for name, J, parts in (("best", J_best, dark_best),
                       ("worst", J_worst, dark_worst)):
    print(f"{name} J: bright |E|^2 {(J.conj() @ A @ J).real:.5f}, "
          f"dark {parts.sum():.5f}")
    print(f"{name} J: dark x, y, z parts "
          f"{parts[0]:.5f}, {parts[1]:.5f}, {parts[2]:.5f}")
for name, point in (("x", PITCH * [0.5, 0]), ("y", PITCH * [0, 0.5])):
    middle = image_matrix(point)
    print(f"best J: bright / midpoint along {name} = "
          f"{ratio(J_best, A, middle):.3f}")

# Every ratio below keeps the bright and dark points fixed. Defocus and the
# zero-order phase error only shift this three-order image sideways: at points
# that move with it the best ratio does not fall. At the fixed points the
# result depends on their sign, taken positive here.
# The mask-side tilt projects the incident field onto the transverse directions
# of each order; other mask models give other ratios. The substrate reflection
# has a real, positive coefficient and no re-reflection at the resist top.
effects = [
    ("resist absorption, kappa 0.02", dict(n_resist=N_RESIST + 0.02j)),
    ("substrate reflection 0.5%", dict(reflection=np.sqrt(0.005))),
    ("defocus 30 nm", dict(defocus=30.0)),
    ("mask-side ray tilt", dict(mask_tilt=True)),
    ("zero-order phase error 10 deg", dict(phase_error=np.radians(10))),
    ("pole radius 0.025 sigma", dict(pole_radius=0.025)),
    ("resist blur 5 nm rms", dict(blur=BLUR)),
    ("flare 2% of mean image", dict(flare=0.02)),
    ("degree of polarization 0.95", dict(polarization=0.95)),
]
together = {}
for _, option in effects:
    together.update(option)
print("neglected effect, points fixed: ratio with same J, ratio re-optimized")
kept = {}
for name, option in effects + [("all together", together)]:
    A_new = image_matrix(BRIGHT, **option)
    B_new = image_matrix(DARK, **option)
    kept[name] = ratio(J_best, A_new, B_new)
    print(f"{name}: {kept[name]:.3f}, {best_jones(A_new, B_new)[0]:.3f}")
single = {name: kept[name] for name, _ in effects}
largest = max(single, key=lambda name: abs(np.log(single[name] / high)))
print(f"largest listed change at the fixed points: {largest}")
print("done: every assertion held")
```

Printed output:

```
wavelength 193.4 nm, NA 1.35, reduction 4
index: liquid 1.44, resist 1.70
pitch x 104 nm, y 112 nm, post 68 nm
post intensity transmission 0.06
source point sigma (0.64, 0.56), depth 30 nm
order (-1,0): q=(-0.9956, 0.7560), |q|=1.2501, a=-0.2130
order (0,-1): q=(0.8640, -0.9708), |q|=1.2996, a=-0.2446
order (0,0): q=(0.8640, 0.7560), |q|=1.1481, a=0.5058
order (-1,-1): |q|=1.3906, pupil edge 1.35
A11=0.798137, A22=0.803798
A12=0.070437+0.005326i
B11=0.096877, B22=0.107727
B12=0.063610-0.005945i
det B = 6.354590e-03
T = 24.3843, D = 100.1718
ratio: largest 19.1547, smallest 5.2296
best Jx = 0.73731
best Jy = -0.67194-0.06977i
best ellipse: major axis -42.48 deg from x
best ellipse: ellipticity angle -2.95 deg
azimuthal direction -48.81 deg from x
ratio, x polarization: 8.2387
ratio, y polarization: 7.4614
ratio, azimuthal polarization: 18.2999
ratio, radial polarization: 5.2871
ratio, unpolarized: 7.8295
ratio, best J turned by +5, -5 deg: 18.710, 18.710
best J: bright |E|^2 0.73148, dark 0.03819
best J: dark x, y, z parts 0.01839, 0.01975, 0.00005
worst J: bright |E|^2 0.86996, dark 0.16635
worst J: dark x, y, z parts 0.00614, 0.00612, 0.15409
best J: bright / midpoint along x = 2.001
best J: bright / midpoint along y = 1.585
neglected effect, points fixed: ratio with same J, ratio re-optimized
resist absorption, kappa 0.02: 19.253, 19.253
substrate reflection 0.5%: 18.108, 18.116
defocus 30 nm: 13.161, 13.393
mask-side ray tilt: 15.740, 15.757
zero-order phase error 10 deg: 14.078, 14.101
pole radius 0.025 sigma: 19.057, 19.057
resist blur 5 nm rms: 13.396, 13.397
flare 2% of mean image: 16.016, 16.016
degree of polarization 0.95: 17.755, 17.755
all together: 6.238, 6.418
largest listed change at the fixed points: defocus 30 nm
done: every assertion held
```
